# Marcus inversion at nondegenerate semiconductor and metal electrodes: a numerical check

```python
# RESULT UNDER TEST: electron transfer from an electrode to an acceptor has rate
#   R(x) = integral D(u) G(lam - x - u) du,
# D = occupied coupled density of states, G = Gaussian of variance 2*lam*kT.
# A narrow thermal packet at a band edge gives a rate constant that falls for
# x > lam (Marcus inversion); a wide filled metal band whose coupled density of
# states is constant gives a plateau instead.
# x = driving force: band edge (semiconductor) or Fermi level (metal) minus the
# acceptor's formal level. lam = reorganization energy. Energies are in eV.
import math
import numpy as np
from scipy import constants as sc
from scipy.integrate import trapezoid, quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expit

# Illustrative inputs: n-type wide-gap oxide electrode, aqueous couples
T = 298.15
lam = 0.80
gap = 3.30
mass_e, mass_h = 0.25, 0.60       # in free-electron masses
eps_r = 9.0
doping = 1e16                     # cm^-3
bending = 0.20                    # eV
ceiling = 1e-17                   # cm^4/s
conc_molar = 0.010                # mol/L
kT = sc.k * T / sc.e
sigma = math.sqrt(2 * lam * kT)
conc = conc_molar * sc.N_A / 1000  # cm^-3
n_s = doping * math.exp(-bending / kT)


def band_density(mass):
    """Effective density of states in cm^-3."""
    return 2 * (mass * sc.m_e * sc.k * T / (2 * np.pi * sc.hbar**2))**1.5 * 1e-6


Nc, Nv = band_density(mass_e), band_density(mass_h)


def marcus(force):
    """Single-electron activation factor, equal to one at its maximum."""
    return np.exp(-(lam - force)**2 / (4 * lam * kT))


# Thermal electrons of a parabolic band: energy above edge = kT*s^2
s = np.linspace(0, 8, 4001)
energy = kT * s**2
thermal_weight = s**2 * np.exp(-s**2)


def band_average(x, factor=marcus, coupling_power=0):
    weight = thermal_weight * energy**coupling_power
    return np.sum(weight * factor(x + energy)) / np.sum(weight)


def find_peak(function, low, high):
    return minimize_scalar(lambda x: -function(x), bounds=(low, high),
                           method='bounded', options={'xatol': 1e-7}).x


# --- Golden-rule harmonic bath, evaluated in time, against energy formulas ---
lam_fast, quantum = 0.10, 0.19    # fast-mode reorganization and quantum, eV
lam_slow = lam - lam_fast
huang_rhys = lam_fast / quantum


def fast_mode_factor(force):
    total = 0.0
    for n in range(25):
        p = math.exp(-huang_rhys) * huang_rhys**n / math.factorial(n)
        total = total + p * np.exp(-(lam_slow + n * quantum - force)**2
                                   / (4 * lam_slow * kT))
    return math.sqrt(lam / lam_slow) * total


def golden_rule(x, with_fast_mode):
    time = np.linspace(0, 60, 6001)   # in hbar/eV
    slow_total = lam_slow if with_fast_mode else lam
    modes = [(w, slow_total / 30) for w in np.linspace(0.0005, 0.003, 30)]
    if with_fast_mode:
        modes.append((quantum, lam_fast))
    exponent = 1j * x * time
    for w, reorg in modes:
        exponent = exponent - reorg / w * (
            (1 - np.cos(w * time)) / math.tanh(w / (2 * kT))
            + 1j * np.sin(w * time))
    density = trapezoid(np.exp(exponent).real, time) / np.pi
    return density * math.sqrt(4 * np.pi * lam * kT)


for x in (0.4, 0.8, 1.2, 1.6):
    assert abs(golden_rule(x, False) / marcus(x) - 1) < 0.02
for x in (0.8, 1.2, 1.6):
    assert abs(golden_rule(x, True) / fast_mode_factor(x) - 1) < 0.03

# --- Metal: flat coupled density, Fermi occupation, plateau equal to one ---
y = np.linspace(-10 * sigma, 10 * sigma, 6001)
gauss_y = np.exp(-y**2 / (2 * sigma**2)) / (sigma * math.sqrt(2 * np.pi))


def metal_rate(x):
    return trapezoid(gauss_y * expit((y - lam + x) / kT), y)


u_edge = np.linspace(-1.2, 1.2, 12001)
minus_fprime = expit(-u_edge / kT) * expit(u_edge / kT) / kT
step = 1e-3
for x in (0.4, 0.8, 1.2):
    slope = (metal_rate(x + step) - metal_rate(x - step)) / (2 * step)
    integral = trapezoid(minus_fprime * marcus(x + u_edge), u_edge)
    integral /= sigma * math.sqrt(2 * np.pi)
    assert abs(slope / integral - 1) < 1e-3
assert abs(metal_rate(lam) - 0.5) < 1e-8
x_grid = np.linspace(-1, 3, 801)
metal_curve = np.array([metal_rate(x) for x in x_grid])
assert np.all(np.diff(metal_curve) > -1e-12)   # rounding on the flat plateau
slope_curve = np.gradient(metal_curve, x_grid)
norm = trapezoid(slope_curve, x_grid)
slope_mean = trapezoid(x_grid * slope_curve, x_grid) / norm
slope_var = trapezoid((x_grid - slope_mean)**2 * slope_curve, x_grid) / norm
assert abs(slope_mean - lam) < 1e-3
assert abs(slope_var / (2 * lam * kT + np.pi**2 * kT**2 / 3) - 1) < 2e-3
x_deep = 1.6
level = lam - x_deep - y
contribution = gauss_y * expit(-level / kT)
mean_level = trapezoid(level * contribution, y) / trapezoid(contribution, y)
near_fermi = (trapezoid(np.where(abs(level) < 3 * kT, contribution, 0), y)
              / trapezoid(contribution, y))
assert abs(mean_level - (lam - x_deep)) < 0.005
assert near_fermi < 0.05


# --- Occupied band of finite width links the two limits ---
def finite_band_rate(x, width):
    u = np.linspace(-width, 1.0, 6001)
    return (trapezoid(expit(-u / kT) * marcus(x + u), u)
            / (sigma * math.sqrt(2 * np.pi)))


width_ratio = {}
for width in (0.1, 0.5, 1.0, 5.0):
    peak = find_peak(lambda x: finite_band_rate(x, width), 0.2, lam + width)
    width_ratio[width] = (finite_band_rate(x_deep, width)
                          / finite_band_rate(peak, width))
    if width in (0.5, 1.0):
        assert abs(peak - lam - width / 2) < 0.01
assert width_ratio[0.1] < 0.05 and width_ratio[5.0] > 0.999

# --- Nondegenerate band: explicit momentum sum, then rate constant ---
mu_surface = kT * math.log(n_s / Nc)
k_max = math.sqrt(2 * mass_e * sc.m_e * 40 * sc.k * T) / sc.hbar
k_grid = np.linspace(0, k_max, 6001)
E_k = sc.hbar**2 * k_grid**2 / (2 * mass_e * sc.m_e * sc.e)


def momentum_sum(mu, factor):
    integrand = k_grid**2 / np.pi**2 * expit((mu - E_k) / kT) * factor
    return trapezoid(integrand, k_grid) * 1e-6


assert abs(momentum_sum(mu_surface, 1.0) / n_s - 1) < 1e-4
for x in (0.4, 1.2, 1.6):
    total = momentum_sum(mu_surface, marcus(x + E_k))
    raised = momentum_sum(mu_surface + 0.06, marcus(x + E_k))
    assert abs(total / (n_s * band_average(x)) - 1) < 1e-4
    assert abs(raised / total / math.exp(0.06 / kT) - 1) < 1e-4
    slope = (band_average(x + step) - band_average(x - step)) / (2 * step)
    integral = -trapezoid((1 - 2 * s**2) * np.exp(-s**2)
                          * marcus(x + energy), s) * 2 / math.sqrt(np.pi) / kT
    assert abs(slope / integral - 1) < 2e-3
for x in (0.4, 0.8, 1.2, 1.6):
    q = 2 * lam / (lam + x)
    formula = marcus(x) * q**1.5 * (1 - 15 * kT / (16 * lam) * q**2)
    assert abs(formula / band_average(x) - 1) < 0.01
peak_x = find_peak(band_average, 0.4, 1.2)
assert abs(peak_x - (lam - 1.5 * kT)) < 0.1 * kT
assert band_average(1.6) < band_average(1.2) < band_average(peak_x)
peak_coupling = find_peak(lambda x: band_average(x, coupling_power=1), 0.4, 1.2)

# --- Reverse injection into the empty conduction band ---
state_weight = 4 / math.sqrt(np.pi) * s**2
injection = Nc * trapezoid(state_weight * marcus(-(0.4 + energy)), s)
reverse_ratio = injection / (n_s * band_average(0.4))
assert abs(reverse_ratio / (Nc / n_s * math.exp(-0.4 / kT)) - 1) < 1e-4


# --- Filled valence band competes at large driving force ---
def valence_ratio(x):
    valence = Nv * trapezoid(state_weight * marcus(x - gap - energy), s)
    return valence / (n_s * band_average(x))


x_cross = brentq(lambda x: math.log(valence_ratio(x)), 1.0, 3.2)
log_density = math.log(Nv / n_s * ((lam + x_cross)
                                   / (lam - x_cross + gap))**1.5)
x_cross_formula = lam + gap / 2 - 2 * lam * kT * log_density / gap
assert abs(x_cross - x_cross_formula) < 0.01
assert valence_ratio(x_deep) < 1e-6

# --- Fast molecular mode softens the inverted fall ---
peak_fast = find_peak(lambda x: band_average(x, fast_mode_factor), 0.4, 1.2)
fall_fast = (band_average(x_deep, fast_mode_factor)
             / band_average(peak_fast, fast_mode_factor))
fall_classical = band_average(x_deep) / band_average(peak_x)
assert fall_classical < fall_fast < 0.1

# --- Abrupt depletion layer: voltage sharing and tunnelling; tunnelling
# electrons have energy of motion normal to the surface below the edge there ---
permittivity = eps_r * sc.epsilon_0
depletion = math.sqrt(2 * permittivity * bending / (sc.e * doping * 1e6))
field = 2 * bending / depletion
helmholtz_cap = 0.10              # F/m^2, equal to 10 uF/cm^2
helmholtz_drop = sc.e * doping * 1e6 * depletion / helmholtz_cap
wkb_scale = (2 * depletion / sc.hbar
             * math.sqrt(2 * mass_e * sc.m_e * bending * sc.e))


def wkb_exponent(r):
    return wkb_scale / 2 * (np.sqrt(1 - r) - r * np.arccosh(1 / np.sqrt(r)))


r_test = 0.6
direct = wkb_scale * quad(lambda z: math.sqrt(max(z*z - r_test, 0)),
                          math.sqrt(r_test), 1)[0]
assert abs(direct / wkb_exponent(r_test) - 1) < 1e-5
r = np.linspace(1e-6, 1, 20001)
depth = bending * (1 - r)
tunnel = np.exp(depth / kT - wkb_exponent(r))
tunnel_ratio = trapezoid(tunnel, r) * bending / kT
tunnel_depth = trapezoid(depth * tunnel, r) / trapezoid(tunnel, r)

# --- Transport and surface-state competition ---
collect_speed = math.sqrt(sc.k * T / (2 * np.pi * mass_e * sc.m_e)) * 100
mean_speed = 4 * collect_speed
diffusion, layer = 1e-5, 1e-3     # cm^2/s, cm
limit_current = sc.e * diffusion * conc / layer * 1e6
capture_area = 1e-16              # cm^2


def trap_threshold(x):
    return ceiling * band_average(x) * conc / (capture_area * mean_speed)


print(f"Temperature {T:.2f} K; kT {kT:.5f} eV")
print(f"Reorganization energy {lam:.2f} eV; Gaussian sd {sigma:.4f} eV")
print(f"Gap {gap:.2f} eV; relative permittivity {eps_r:.1f}")
print(f"Electron, hole mass {mass_e:.2f}, {mass_h:.2f} m_e")
print(f"Doping {doping:.1e} cm^-3; band bending {bending:.2f} eV")
print(f"Surface electron density {n_s:.3e} cm^-3")
print(f"Nc {Nc:.3e}, Nv {Nv:.3e} cm^-3")
print(f"Surface Fermi level minus band edge {mu_surface:.3f} eV")
print(f"Acceptor {conc_molar*1000:.1f} mmol/L = {conc:.3e} cm^-3")
print(f"Rate ceiling K {ceiling:.1e} cm^4/s")
print("x(eV) barrier(eV) k(cm^4/s) J(uA/cm^2) metal/plateau")
for x in (0.4, 0.8, 1.2, 1.6):
    k_rate = ceiling * band_average(x)
    current = sc.e * k_rate * n_s * conc * 1e6
    print(f"{x:.1f} {(lam-x)**2/(4*lam):.3f} {k_rate:.3e} "
          f"{current:.3e} {metal_rate(x):.5f}")
print(f"Semiconductor maximum at x {peak_x:.4f} eV")
print(f"Maximum k {ceiling*band_average(peak_x):.3e} cm^4/s")
print(f"k(1.6 eV)/maximum, classical {fall_classical:.3e}")
print(f"Metal slope: centre {slope_mean:.4f} eV, sd {slope_var**0.5:.4f} eV")
print(f"Metal at 1.6 eV: mean level from Fermi {mean_level:.4f} eV")
print(f"Metal at 1.6 eV: share within 3kT of Fermi {near_fermi:.3e}")
for width, ratio in width_ratio.items():
    print(f"Occupied width {width:.1f} eV: rate(1.6 eV)/max {ratio:.4f}")
print(f"Doping/Nc {doping/Nc:.2e}; surface density/Nc {n_s/Nc:.2e}")
print(f"Reverse/forward at 0.4 eV, equal conc. {reverse_ratio:.3e}")
print(f"Valence/conduction rate at 1.6 eV {valence_ratio(x_deep):.2e}")
print(f"Valence takeover: sum {x_cross:.3f}, formula {x_cross_formula:.3f} eV")
print(f"Fast mode: quantum {quantum:.2f}, reorganization {lam_fast:.2f} eV")
print(f"Fast mode: k(1.6 eV)/maximum {fall_fast:.3e}")
print(f"Peak if squared coupling grows linearly {peak_coupling:.4f} eV")
print(f"Abrupt depletion {depletion*1e9:.1f} nm; field {field/1e8:.4f} MV/cm")
print(f"Helmholtz capacitance {helmholtz_cap*100:.1f} uF/cm^2")
print(f"Helmholtz drop, abrupt depletion {helmholtz_drop*1000:.2f} mV")
print(f"WKB flux, normal energy below/above surface edge {tunnel_ratio:.3f}")
print(f"Mean tunnelling depth in normal energy {tunnel_depth*1000:.1f} meV")
print(f"Peak reaction speed {ceiling*band_average(peak_x)*conc:.2f} cm/s")
print(f"Thermal collection speed {collect_speed:.2e} cm/s")
print(f"Diffusion {diffusion:.1e} cm^2/s; layer {layer*1e4:.1f} um")
print(f"Solution diffusion limit {limit_current:.1f} uA/cm^2")
print(f"Trap capture area {capture_area:.1e} cm^2")
print(f"Rival trap density at 1.2 eV {trap_threshold(1.2):.2e} cm^-2")
print(f"Rival trap density at 1.6 eV {trap_threshold(1.6):.2e} cm^-2")
print("verified")
```

It prints:

```
Temperature 298.15 K; kT 0.02569 eV
Reorganization energy 0.80 eV; Gaussian sd 0.2028 eV
Gap 3.30 eV; relative permittivity 9.0
Electron, hole mass 0.25, 0.60 m_e
Doping 1.0e+16 cm^-3; band bending 0.20 eV
Surface electron density 4.162e+12 cm^-3
Nc 3.108e+18, Nv 1.155e+19 cm^-3
Surface Fermi level minus band edge -0.347 eV
Acceptor 10.0 mmol/L = 6.022e+18 cm^-3
Rate ceiling K 1.0e-17 cm^4/s
x(eV) barrier(eV) k(cm^4/s) J(uA/cm^2) metal/plateau
0.4 0.050 2.093e-18 8.404e+00 0.02727
0.8 0.000 9.716e-18 3.902e+01 0.50000
1.2 0.050 1.003e-18 4.028e+00 0.97273
1.6 0.200 2.236e-21 8.979e-03 0.99994
Semiconductor maximum at x 0.7620 eV
Maximum k 9.884e-18 cm^4/s
k(1.6 eV)/maximum, classical 2.262e-04
Metal slope: centre 0.8000 eV, sd 0.2081 eV
Metal at 1.6 eV: mean level from Fermi -0.8000 eV
Metal at 1.6 eV: share within 3kT of Fermi 1.276e-04
Occupied width 0.1 eV: rate(1.6 eV)/max 0.0011
Occupied width 0.5 eV: rate(1.6 eV)/max 0.0894
Occupied width 1.0 eV: rate(1.6 eV)/max 0.8507
Occupied width 5.0 eV: rate(1.6 eV)/max 0.9999
Doping/Nc 3.22e-03; surface density/Nc 1.34e-06
Reverse/forward at 0.4 eV, equal conc. 1.293e-01
Valence/conduction rate at 1.6 eV 6.07e-24
Valence takeover: sum 2.256, formula 2.256 eV
Fast mode: quantum 0.19, reorganization 0.10 eV
Fast mode: k(1.6 eV)/maximum 6.080e-03
Peak if squared coupling grows linearly 0.7367 eV
Abrupt depletion 141.0 nm; field 0.0284 MV/cm
Helmholtz capacitance 10.0 uF/cm^2
Helmholtz drop, abrupt depletion 2.26 mV
WKB flux, normal energy below/above surface edge 0.393
Mean tunnelling depth in normal energy 6.8 meV
Peak reaction speed 59.52 cm/s
Thermal collection speed 5.36e+06 cm/s
Diffusion 1.0e-05 cm^2/s; layer 10.0 um
Solution diffusion limit 9648.5 uA/cm^2
Trap capture area 1.0e-16 cm^2
Rival trap density at 1.2 eV 2.82e+09 cm^-2
Rival trap density at 1.6 eV 6.28e+06 cm^-2
verified
```
